# How a linear r₁₂ term speeds partial-wave convergence in two-electron atoms: test program

```python
# Second-order (1/Z) energy E2 of the two-electron singlet ground state by partial waves.
# Units: length a0/Z, E2 in hartree. Phi=exp(-r1-r2)/pi, E0=-1, E1=<1/r12>, lam=l+1/2.
# psi1=(F+chi)Phi, geminal F=f(r12)exp(-beta*sig), f'=c exp(-gam r12), f(0)=0, sig=r1+r2.
# chi has source S=1/r12+[(H0-E0)F Phi]/Phi; U=sig(1-cos theta)/(2 r12); E2=A+sum_l E_l,
# A=<F(1/r12+S-2E1)>. Under test: no geminal E_l ~ -45/256 lam^-4 +225/1024 lam^-6;
# c=1/2, beta=0: E_l ~ -C8(gam) lam^-8, C8(0)=15435/16384 (error ~L^-7 instead of L^-3);
# wrong c, or beta != 0, brings lam^-4 back. u=r_</sig, rho=r12/sig.
import numpy as np, sympy as sp
from math import factorial
from numpy.polynomial.legendre import leggauss
from scipy.special import roots_genlaguerre, roots_laguerre, eval_legendre, zeta
from scipy.linalg import cho_factor, cho_solve
from scipy.integrate import quad
from scipy.constants import physical_constants

def geminal_and_source(r1, r2, r, U, c, gam, beta):
    h = np.exp(-beta*(r1+r2)); h1 = -beta*h; h2 = beta**2*h
    e = np.exp(-gam*r)
    f = c*r if gam == 0 else -c*np.expm1(-gam*r)/gam
    f1 = c*e; f2 = -c*gam*e
    S = 1/r - h*(f2+2*f1/r) + 2*f1*U*(h-h1) + f*(-h2-h1*(1/r1+1/r2)+2*h1)
    return f*h, S

# source formula against Cartesian differentiation of (H0-E0) F Phi
X = sp.symbols('x0:6', real=True)
R1 = sp.sqrt(X[0]**2+X[1]**2+X[2]**2); R2 = sp.sqrt(X[3]**2+X[4]**2+X[5]**2)
R12 = sp.sqrt(sum((X[i]-X[i+3])**2 for i in range(3)))
rng = np.random.default_rng(1)
for c, gam, beta in [(0.5, 0, 0.0), (0.7, 0.9, 0.2)]:
    fs = c*R12 if gam == 0 else c*(1-sp.exp(-gam*R12))/gam
    psi = fs*sp.exp(-(1+beta)*(R1+R2))
    lhs = sp.lambdify(X, (-sum(sp.diff(psi, x, 2) for x in X)/2
                          + (1-1/R1-1/R2)*psi)*sp.exp(R1+R2) + 1/R12, 'numpy')
    for _ in range(4):
        p = rng.normal(size=6); a, b = np.linalg.norm(p[:3]), np.linalg.norm(p[3:])
        d = np.linalg.norm(p[:3]-p[3:]); ct = p[:3]@p[3:]/(a*b)
        S = geminal_and_source(a, b, d, (a+b)*(1-ct)/(2*d), c, gam, beta)[1]
        assert abs(lhs(*p)-S) < 1e-10

# quadrature grids
xs, ws = roots_genlaguerre(56, 3); sig = xs/2; wsig = ws/16   # weight sig^3 exp(-2 sig)
zu, wu = leggauss(120); u = (zu+1)/4; wu = wu/4
z, wz = leggauss(80); uc = u[:, None]
rho = 1-uc+uc*z
omc = (1+z)*(2-2*uc-uc*(1-z))/(2*(1-uc)); jac = wz*rho/(1-uc); Ug = omc/(2*rho)
def kernel(l): return (2*l+1)/2*jac*eval_legendre(l, 1-omc)
def closed(l, u):   # partial waves of 1/r12, r12, U at sig=1
    g = 1-u; tl = (u/g)**l
    V = tl/g; R = tl*(u*u/((2*l+3)*g) - g/(2*l-1))
    return V, R, (R-(g-u)**2*V)/(4*u*g)
for l in (0, 1, 2, 7, 20):
    for grid, cf in zip((1/rho, rho, Ug), closed(l, u)):
        assert np.max(np.abs((grid*kernel(l)).sum(1)-cf)) < 1e-10
y = np.array([0.0, 0.5, 1.0, 2.0, 4.0]); lam = 400.5; t = np.exp(-y/lam)
assert np.allclose(-2*lam**2*closed(400, t/(1+t))[2], (1+y+y*y)*np.exp(-y), rtol=1e-3)
for r, g in [(0.7, 0.0), (1.3, 0.8)]:   # momentum integral of the degree-1 source
    val = quad(lambda q: (4*(1/r+g*g)/(1+q*q)**2-8/(r*(1+q*q)**3))**2/(1+q*q),
               -np.inf, np.inf)[0]/np.pi
    assert abs(val-(49/(16*r*r)-7*g*g/r+35*g**4/8)) < 1e-7

def ortho(x, dx, q, dq, n):   # orthonormal q*poly(x), carrying the weighted derivative
    nrm = np.linalg.norm(q); Q = [q/nrm]; D = [dq/nrm]
    for k in range(n-1):
        v = x*Q[k]; dv = dx*Q[k]+x*D[k]
        for _ in range(2):
            co = np.array(Q)@v; v = v-co@np.array(Q); dv = dv-co@np.array(D)
        nrm = np.linalg.norm(v); Q.append(v/nrm); D.append(dv/nrm)
    return np.array(Q), np.array(D)

mom = lambda n, a=4.0: factorial(n)/a**(n+1)
C8 = lambda g: 4*(49/16*mom(7)-7*g*g*mom(8)+35/8*g**4*mom(9))
gopt = np.sqrt(7*mom(8)/(35/4*mom(9))); assert abs(gopt**2-16/45) < 1e-12
beta = 0.2; Nb = mom(5, 4+2*beta)/mom(5, 4+4*beta)
cases = {'conv': (0.0, 0, 0.0), 'r12': (0.5, 0, 0.0), 'Sopt': (0.5, gopt, 0.0),
         'S1': (0.5, 1.0, 0.0), 'c0.4': (0.4, 0, 0.0), 'beta': (Nb/2, 0, beta)}
sg = sig[:, None, None]; r12 = sg*rho; V = 1/r12
FS = {k: geminal_and_source(sg*uc, sg*(1-uc), r12, Ug, *v) for k, v in cases.items()}
W2 = np.outer(wsig*sig**2, wu*u**2*(1-u)**2)
proj = lambda Xg, ker: np.einsum('suz,uz->su', Xg, ker)
avg = lambda Xg: 32*np.sum(W2*proj(Xg, kernel(0)))
E1 = avg(V); r12avg = avg(r12)
assert abs(E1-5/8) < 1e-11 and abs(r12avg-35/16) < 1e-11
A = {k: avg(F*(V+S-2*E1)) for k, (F, S) in FS.items()}
for k in FS: assert abs(avg(FS[k][1])-E1) < 1e-10
assert abs(A['r12']+15/128) < 1e-11

LM = 32; sw = np.sqrt(wsig); su = np.sqrt(wu)*u*(1-u); t = u/(1-u)
Q, dQ = ortho(sig, 1.0, sw, 0*sw, 24)
Add = (dQ*sig**2)@dQ.T; A1 = (dQ*sig)@Q.T; A0 = Q@Q.T
E = {k: np.zeros(LM+1) for k in cases}; al = {k: np.zeros(LM+1) for k in cases}
for l in range(LM+1):
    G, dG = ortho(1-2*u, -2.0, su*t**l, su*l*t**max(l-1, 0)/(1-u)**2, 16)
    C = np.kron(A1, (G*(1-2*u))@dG.T)
    Bk = (dG*(u*u+(1-u)**2))@dG.T + l*(l+1)*(G*(1/u**2+1/(1-u)**2))@G.T
    pref = 32/(2*l+1); s0 = 1 if l == 0 else 0   # constant is the null mode at l=0
    K = pref/2*(2*np.kron(Add, G@G.T)+C+C.T+np.kron(A0, Bk))
    cf = cho_factor(K[s0:, s0:]); ker = kernel(l); Vl = proj(V, ker)-s0*E1
    for k, (F, S) in FS.items():
        Sl = proj(S, ker)-s0*E1
        b = (pref*(Q*(sw*sig**2))@Sl@(G*su).T).ravel()[s0:]
        E[k][l] = -b@cho_solve(cf, b)
        al[k][l] = pref*np.sum(W2*proj(F, ker)*(Vl+Sl))
for k in cases:   # conventional increment = geminal part + remainder
    assert np.all(np.abs(E['conv']-al[k]-E[k]) < 1e-7*np.abs(E['conv']))

ls = np.array([14, 20, 26, 32]); lam = ls+0.5
def fit(v, p):
    co = np.polyfit(1000/lam**2, -v[ls]*lam**p, 3); return co[-1], 1000*co[-2]
pred = {'conv': (4, 6*mom(5)), 'r12': (8, C8(0)), 'Sopt': (8, C8(gopt)), 'S1': (8, C8(1.0)),
        'c0.4': (4, 0.2**2*6*mom(5)),
        'beta': (4, 720*(4.0**-6-(4+4*beta)**6/(4+2*beta)**12))}
num = {k: fit(E[k], pred[k][0])[0] for k in cases}
for k in cases: assert abs(num[k]/pred[k][1]-1) < 5e-4
assert abs(C8(0)-15435/16384) < 1e-12
c6 = -fit(E['conv'], 4)[1]; a4, a6 = fit(al['r12'], 4)
assert abs(c6/(225/1024)-1) < 1e-3 and abs(-a6/(225/1024)-1) < 1e-3
assert abs(a4/(45/256)-1) < 1e-5
slope = {k: np.log(E[k][24]/E[k][32])/np.log(32.5/24.5) for k in cases}
assert abs(slope['conv']-4) < 0.05 and abs(slope['r12']-8) < 0.15

# E2 without partial waves: Hylleraas basis s^i t^(2j) r^k times Phi
xs, ws = roots_laguerre(20); a, wa = leggauss(14)
s, aa, bb = [g.ravel() for g in np.meshgrid(xs/2, (a+1)/2, a, indexing='ij')]
w = np.einsum('i,j,k->ijk', ws/2, wa/2, wa).ravel()
r = s*aa; tt = r*bb; w = w*s*r*r*(s*s-tt*tt); r1 = (s+tt)/2; r2 = (s-tt)/2
assert abs(w.sum()-1) < 1e-12
idx = [(i, j, k) for i in range(9) for j in (0, 2, 4, 6, 8) for k in range(9) if 0 < i+j+k <= 8]
dp = lambda x, n: n*x**max(n-1, 0)
B = np.array([s**i*tt**j*r**k for i, j, k in idx])
Bs = np.array([dp(s, i)*tt**j*r**k for i, j, k in idx])
Bt = np.array([s**i*dp(tt, j)*r**k for i, j, k in idx])
Br = np.array([s**i*tt**j*dp(r, k) for i, j, k in idx])
D1, D2 = Bs+Bt, Bs-Bt
M = ((D1*(r1*r1-r2*r2+r*r)/(2*r1*r)+D2*(r2*r2-r1*r1+r*r)/(2*r2*r))*w)@Br.T
K = ((D1*w)@D1.T+(D2*w)@D2.T)/2+(Br*w)@Br.T+(M+M.T)/2
sc = 1/np.sqrt(np.diag(K)); ev, vec = np.linalg.eigh(K*np.outer(sc, sc))
bv = vec.T@(sc*(B@(w*(1/r-E1)))); keep = ev > 1e-13*ev[-1]
E2H = -np.sum(bv[keep]**2/ev[keep])

main = ['conv', 'r12', 'Sopt', 'S1']; q0 = LM+1.5
tail = {k: -pred[k][1]*zeta(pred[k][0], q0) for k in main}
tail['conv'] += 225/1024*zeta(6, q0)
tot = {k: A[k]+E[k].sum()+tail[k] for k in main}
err = {k: np.array([-(E[k][L+1:].sum()+tail[k]) for L in range(LM+1)]) for k in main}
for k in main: assert abs(tot[k]-tot['r12']) < 1e-7 and abs(tot[k]-E2H) < 2e-6
rc = err['conv'][16]*17**3/(15/256); rf = err['r12'][16]*17**7/(C8(0)/7)
assert abs(rc-1) < 0.03 and abs(rf-1) < 0.10

eV = physical_constants['Hartree energy in eV'][0]; Z = 2
print("energies in hartree, lengths in a0/Z, gamma and beta in Z/a0")
print(f"E1 = {E1:.8f}; <r12> = {r12avg:.8f}")
print(f"gamma_opt = {gopt:.6f} (He: {Z*gopt:.4f} 1/a0); beta = {beta}; best N = {Nb:.6f}")
print("columns: conv, r12/2, Slater gamma_opt, Slater gamma=1")
print("A:        " + " ".join(f"{A[k]:14.8f}" for k in main))
for l in (0, 1, 2, 3, 4, 5, 6, 8, 16, 24, 32):
    print(f"E_l l={l:2d}: " + " ".join(f"{E[k][l]:14.6e}" for k in main))
for l in (0, 1, 2, 4, 8):
    print(f"a_l (r12/2) l={l}: {al['r12'][l]:.6e}")
for L in (2, 3, 4, 6, 8, 12, 16):
    print(f"err L={L:2d}: " + " ".join(f"{err[k][L]:14.4e}" for k in main))
print("E2:       " + " ".join(f"{tot[k]:14.8f}" for k in main))
print(f"E2 Hylleraas ({len(idx)} terms) = {E2H:.8f}")
for k in cases:
    print(f"{k}: lam^-{pred[k][0]} coeff numeric {num[k]:.6f}, formula {pred[k][1]:.6f}, "
          f"exponent l=24..32 {slope[k]:.3f}")
print(f"lam^-6 coeff: conv {c6:.6f}, a_l {-a6:.6f}, formula {225/1024:.6f}")
print(f"lam^-4 coeff of a_l: {-a4:.6f}")
print(f"error prefactors: 15/256 = {15/256:.6f}; C8(0)/7 = {C8(0)/7:.6f}")
print(f"error/asymptote at L=16: conv {rc:.4f}, r12/2 {rf:.4f}")
print("L for error < 1e-5: " + ", ".join(f"{k} {int(np.argmax(err[k] < 1e-5))}" for k in main))
print(f"E2 = {tot['r12']:.7f} hartree = {tot['r12']*eV:.5f} eV")
print(f"He: -Z^2 + Z E1 + E2 = {-Z*Z+Z*E1+tot['r12']:.7f} hartree")
print(f"error at L=4: conv {1e3*eV*err['conv'][4]:.3f} meV, r12/2 {1e3*eV*err['r12'][4]:.4f} meV")
print("verified")
```

Printed output:

```
energies in hartree, lengths in a0/Z, gamma and beta in Z/a0
E1 = 0.62500000; <r12> = 2.18750000
gamma_opt = 0.596285 (He: 1.1926 1/a0); beta = 0.2; best N = 1.685510
columns: conv, r12/2, Slater gamma_opt, Slater gamma=1
A:            0.00000000    -0.11718750    -0.08904318    -0.05474376
E_l l= 0:  -1.253338e-01  -7.437618e-04  -6.566697e-02  -9.217920e-02
E_l l= 1:  -2.649516e-02  -3.921234e-02  -2.878533e-03  -1.012512e-02
E_l l= 2:  -3.906134e-03  -4.821025e-04  -7.123349e-05  -5.436725e-04
E_l l= 3:  -1.077729e-03  -3.443751e-05  -5.473934e-06  -6.076220e-05
E_l l= 4:  -4.060983e-04  -4.858487e-06  -7.939165e-07  -1.043690e-05
E_l l= 5:  -1.849954e-04  -1.011915e-06  -1.692487e-07  -2.403993e-06
E_l l= 6:  -9.578919e-05  -2.726447e-07  -4.652270e-08  -6.856249e-07
E_l l= 8:  -3.311969e-05  -3.285508e-08  -5.773061e-09  -8.747709e-08
E_l l=16:  -2.360833e-06  -1.689793e-10  -3.101617e-11  -4.746681e-10
E_l l=24:  -4.868649e-07  -7.207959e-12  -1.337274e-12  -2.044029e-11
E_l l=32:  -1.573717e-07  -7.539370e-13  -1.404418e-13  -2.145039e-12
a_l (r12/2) l=0: -1.245901e-01
a_l (r12/2) l=1: 1.271717e-02
a_l (r12/2) l=2: -3.424032e-03
a_l (r12/2) l=4: -4.012398e-04
a_l (r12/2) l=8: -3.308683e-05
err L= 2:     1.9313e-03     4.0728e-05     6.5094e-06     7.4678e-05
err L= 3:     8.5357e-04     6.2906e-06     1.0355e-06     1.3916e-05
err L= 4:     4.4747e-04     1.4321e-06     2.4158e-07     3.4790e-06
err L= 6:     1.6669e-04     1.4755e-07     2.5808e-08     3.8936e-07
err L= 8:     7.9174e-05     2.6389e-08     4.7181e-09     7.1976e-08
err L=12:     2.6476e-05     2.0777e-09     3.7970e-10     5.8110e-09
err L=16:     1.1875e-05     3.2187e-10     5.9394e-11     9.0848e-10
E2:          -0.15766643    -0.15766643    -0.15766643    -0.15766643
E2 Hylleraas (94 terms) = -0.15766505
conv: lam^-4 coeff numeric 0.175781, formula 0.175781, exponent l=24..32 3.997
r12: lam^-8 coeff numeric 0.942078, formula 0.942078, exponent l=24..32 7.990
Sopt: lam^-8 coeff numeric 0.176452, formula 0.176453, exponent l=24..32 7.975
S1: lam^-8 coeff numeric 2.691651, formula 2.691650, exponent l=24..32 7.978
c0.4: lam^-4 coeff numeric 0.007031, formula 0.007031, exponent l=24..32 3.959
beta: lam^-4 coeff numeric 0.008538, formula 0.008538, exponent l=24..32 3.985
lam^-6 coeff: conv 0.219725, a_l 0.219727, formula 0.219727
lam^-4 coeff of a_l: -0.175781
error prefactors: 15/256 = 0.058594; C8(0)/7 = 0.134583
error/asymptote at L=16: conv 0.9957, r12/2 0.9814
L for error < 1e-5: conv 18, r12 3, Sopt 2, S1 4
E2 = -0.1576664 hartree = -4.29032 eV
He: -Z^2 + Z E1 + E2 = -2.9076664 hartree
error at L=4: conv 12.176 meV, r12/2 0.0390 meV
verified
```
